# Bosonic time-dependent orbital-free DFT and its leading nonadiabatic Pauli potential: a numerical check

```python
# Time-dependent orbital-free DFT: i dphi/dt = [-lap/2 + v_s + v_P] phi, n = |phi|^2.
# Hartree atomic units, time factor exp(-i w t), unpolarized uniform gas n0, Fermi wave number kF.
# Result under test: f_P = 1/chi_B - 1/chi_s, chi_B = n0 q^2/(w^2 - q^4/4), chi_s = Lindhard,
#   f_P = f_ad - i w C(q) + O(w^2) for q < 2 kF, no linear term for q > 2 kF,
#   f_ad = pi^2/(kF F) - q^2/(4 n0),  C = pi^3/(2 kF^2 q F^2),  F = static Lindhard shape,
#   v_nad(q) = C dn/dt = -C i q.j ;  model chi = n0 q^2/(w^2 + i gamma w - Omega^2).
# Example drive: v_s = A cos(q x) g(t), g = exp(-t^2/(2 tau^2)); W = absorbed energy per volume.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

pi = np.pi
HA_EV = pc['Hartree energy in eV'][0]
AU_FS = pc['atomic unit of time'][0] * 1e15
rs = 2.0
n0 = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * n0)**(1 / 3)
N0 = kF / pi**2

def show(label, value, unit):
    print(f"{label} = {value:.6g} {unit}")

def F(q):
    e = abs(q) / (2 * kF)
    if e < 1e-9: return 1.0
    if abs(e - 1) < 1e-9: return 0.5
    return 0.5 + (1 - e * e) / (4 * e) * np.log(abs((1 + e) / (1 - e)))

f_ad = lambda q: pi**2 / (kF * F(q)) - q * q / (4 * n0)
C = lambda q: pi**3 / (2 * kF**2 * abs(q) * F(q)**2)
chi_model = lambda q, w: 1 / ((w * w - q**4 / 4) / (n0 * q * q) - f_ad(q) + 1j * w * C(q))

# symbolic Madelung split (n = R^2) and series of 1/F^2
xs, ts, es = sp.symbols('x t e', positive=True)
R, S, V = [sp.Function(s)(xs, ts) for s in 'RSV']
ph = R * sp.exp(sp.I * S)
lhs = (sp.I * ph.diff(ts) + ph.diff(xs, 2) / 2 - V * ph) / ph
rhs = sp.I / (2 * R**2) * ((R**2).diff(ts) + (R**2 * S.diff(xs)).diff(xs)) \
    - (S.diff(ts) + S.diff(xs)**2 / 2 + V - R.diff(xs, 2) / (2 * R))
assert sp.simplify(sp.expand(lhs - rhs)) == 0
logs = sp.series(sp.log(1 + es) - sp.log(1 - es), es, 0, 9).removeO()
Fs = sp.expand(sp.Rational(1, 2) + (1 - es**2) / (4 * es) * logs)
ser = sp.expand(sp.series(1 / Fs**2, es, 0, 6).removeO())
assert ser.coeff(es, 2) == sp.Rational(2, 3) and ser.coeff(es, 4) == sp.Rational(7, 15)

# Lindhard function from its defining integral, panels graded towards the pole, Im z > 0
xg, wg = np.polynomial.legendre.leggauss(20)
def lindhard(q, z):
    total = 0
    for s in (1, -1):
        c = s * z.real / q
        for end, sign in ((q / 2 + kF, 1), (q / 2 - kF, -1)):
            length, direction = abs(end - c), np.sign(end - c)
            edges, step = [0.0], z.imag / q
            while step < length:
                edges.append(step); step *= 2
            edges = np.array(edges + [length])
            mid, half = (edges[1:] + edges[:-1]) / 2, (edges[1:] - edges[:-1]) / 2
            d = direction * (mid[:, None] + half[:, None] * xg)
            wt = (kF**2 - (c + d - q / 2)**2) / (4 * pi**2)
            total += s * sign * direction * np.sum(half[:, None] * wg * wt / (1j * z.imag - s * q * d))
    return total

fP_imag = lambda q, nu: (-nu * nu - q**4 / 4) / (n0 * q * q) - 1 / lindhard(q, 1j * nu).real
def taylor(q):
    h = 0.005 * abs(q * kF - q * q / 2)
    j = np.arange(1, 6)
    p = np.polyfit(j, [fP_imag(q, h * i) for i in j], 4)[::-1]
    return p[0], p[1] / h, p[2] / h**2

for ratio in (0.2, 0.5, 1.0, 1.5):
    a0, a1, _ = taylor(ratio * kF)
    assert abs(a0 - f_ad(ratio * kF)) < 1e-6 * pi**2 / kF
    assert abs(a1 / C(ratio * kF) - 1) < 1e-4
a0, slope_gap, _ = taylor(2.5 * kF)
assert abs(a0 - f_ad(2.5 * kF)) < 1e-6 * pi**2 / kF and abs(slope_gap) < 1e-5 * C(2.5 * kF)
second = -taylor(0.02 * kF)[2] * (0.02 * kF**2)**2 * kF / pi**2
assert abs(second / (4 - pi**2 / 4) - 1) < 2e-3

q, A, tau, dt = 0.5 * kF, 5e-4, 40.0, 0.25
window = q * kF - q * q / 2
im_in = lindhard(q, 0.8 * window + 1e-9j).imag / (-0.8 * window / (2 * pi * q))
im_out = lindhard(q, 1.3 * window + 1e-9j).imag / (-1.3 * window / (2 * pi * q))
assert abs(im_in - 1) < 1e-6 and abs(im_out - 1) > 0.2
f_high = fP_imag(q, 50 * q * kF)
assert abs(f_high / (3 * kF**2 / (5 * n0)) - 1) < 1e-3
gamma, Omega = pi * q * kF / (6 * F(q)**2), q * kF / np.sqrt(3 * F(q))
fsum = -2 / pi * quad(lambda w: w * chi_model(q, w).imag, 0, np.inf, limit=200)[0]
assert abs(fsum / (n0 * q * q) - 1) < 1e-6

# real-space form of the leading kernel, dn/dt = exp(-r^2/2), at r = 1.3
r = 1.3
radial = lambda s: s * np.exp(-s * s / 2) * np.log(abs((r + s) / (r - s)))
real_side = pi / (4 * kF**2) * 2 * pi / r * (quad(radial, 0, r)[0] + quad(radial, r, 12)[0])
recip = quad(lambda k: (2 * pi)**1.5 * np.exp(-k * k / 2) * np.sin(k * r) / r, 0, 12)[0]
assert abs(real_side / (pi**3 / (2 * kF**2) * recip / (2 * pi**2)) - 1) < 1e-6

pulse = lambda t, T: np.exp(-t * t / (2 * T * T))
grid = lambda T: -7 * T + dt * np.arange(int(round(14 * T / dt)) + 1)
odd = lambda y, T: (y[int(round(8 * T / dt))] - y[int(round(6 * T / dt))]) / 2

def fermi_sea(T):
    k, wk = np.polynomial.legendre.leggauss(600)
    k = k * kF
    wk = wk * kF * (kF**2 - k * k) / (4 * pi**2)
    eps = (k[:, None] + np.arange(-2, 3) * q)**2 / 2 - k[:, None]**2 / 2
    lam, Q = np.linalg.eigh(0.5 * (np.eye(5, k=1) + np.eye(5, k=-1)))
    c = np.zeros((600, 5), complex); c[:, 2] = 1
    halfstep, dn = np.exp(-0.5j * dt * eps), [0.0]
    for t in grid(T)[:-1]:
        U = (Q * np.exp(-1j * dt * A * pulse(t + dt / 2, T) * lam)) @ Q.T
        c = ((c * halfstep) @ U) * halfstep
        dn.append(2 * wk @ np.sum(c[:, 1:] * c[:, :-1].conj(), axis=1).real)
    return np.array(dn), wk @ np.sum(abs(c)**2 * eps, axis=1)

def operators(qc, nad, hartree, N=8):
    m = np.fft.fftfreq(N, 1 / N); G = qc * m
    op = lambda s: np.fft.ifft(np.asarray(s)[:, None] * np.fft.fft(np.eye(N), axis=0), axis=0).real
    K = [0 if g == 0 else f_ad(g) - pi**2 / kF + hartree * 4 * pi / g**2 for g in G]
    Cg = [nad * C(g) if 0 < abs(g) < 2 * kF * (1 - 1e-9) else 0 for g in G]
    x = np.arange(N) * 2 * pi / (qc * N)
    return x, op(1j * G * (abs(m) < N / 2)), op(G * G / 2), op(K), op(Cg)

def boson(qc, times, drive, nad, hartree=0, start=0.0):
    x, D, T, K, Cm = operators(qc, nad, hartree)
    cosx, h = np.cos(qc * x), times[1] - times[0]
    def rate(p, t):
        n = abs(p)**2
        ndot = -D @ (p.conj() * (D @ p)).imag
        v = 0.5 * (3 * pi**2 * n)**(2 / 3) - kF**2 / 2 + K @ n + Cm @ ndot + drive(t) * cosx
        return -1j * (T @ p + v * p), np.mean(ndot * (Cm @ ndot))
    p = np.sqrt(n0 * (1 + start * cosx)).astype(complex)
    dn, loss = [], []
    for t in times:
        k1, l = rate(p, t)
        dn.append(2 * np.mean(abs(p)**2 * cosx)); loss.append(l)
        k2 = rate(p + h / 2 * k1, t + h / 2)[0]
        k3 = rate(p + h / 2 * k2, t + h / 2)[0]
        k4 = rate(p + h * k3, t + h)[0]
        p = p + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return np.array(dn), np.array(loss)

res = {}
for T in (tau / 2, tau):
    t = grid(T); g = pulse(t, T); gdot = -t / T**2 * g
    W0 = A * A / (8 * np.sqrt(pi) * q * T)
    odd0 = -A * np.exp(-0.5) / (T * 2 * pi * q)
    dn_ks, W_ks = fermi_sea(T)
    assert abs(W_ks / W0 - 1) < 1e-3 and abs(odd(dn_ks, T) / odd0 - 1) < 1e-3
    d1 = np.gradient(dn_ks, dt); d2 = np.gradient(d1, dt)
    vP = (-d2 - q**4 / 4 * dn_ks) / (n0 * q * q) - A * g
    v_inv, v_form = odd(vP - f_ad(q) * dn_ks, T), odd(C(q) * d1, T)
    dn_b, loss = boson(q, t, lambda s: A * pulse(s, T), 1)
    W_b = dt * np.sum(A * gdot * dn_b / 2)
    W_spec = A * A * T * T * quad(lambda w: -w * chi_model(q, w).imag * np.exp(-(w * T)**2), 0, 8 / T)[0]
    assert abs(W_b / W_spec - 1) < 1e-3
    assert abs(dt * loss.sum() / W_b - 1) < 1e-3 and loss.min() > -1e-25
    res[T] = (W_b / W_ks - 1, v_inv / v_form - 1)
dn_a, _ = boson(q, t, lambda s: A * pulse(s, tau), 0)
W_a = dt * np.sum(A * gdot * dn_a / 2)
assert abs(W_a) < 1e-3 * W0 and abs(odd(dn_a, tau)) < 1e-3 * abs(odd0)
for i in (0, 1):
    assert abs(res[tau][i]) < 0.03 and 3.3 < res[tau / 2][i] / res[tau][i] < 4.8
assert abs(odd(dn_b, tau) / odd0 - 1) < 0.05

# plasmon: free decay of the boson model against the RPA root
qp, wp = 0.2 * kF, np.sqrt(4 * pi * n0)
y = boson(qp, 0.1 * np.arange(601), lambda s: 0.0, 1, hartree=1, start=1e-4)[0][::10]
ab = np.linalg.lstsq(np.c_[y[1:-1], y[:-2]], y[2:], rcond=None)[0]
w_fit = max(1j * np.log(np.roots([1, -ab[0], -ab[1]])), key=lambda z: z.real)
gp = pi * qp * kF / (6 * F(qp)**2)
w_mod = np.sqrt(wp**2 + (qp * kF)**2 / (3 * F(qp)) - gp**2 / 4) - 0.5j * gp
assert abs(w_fit - w_mod) < 1e-5
edge = qp * kF + qp**2 / 2
w_rpa = brentq(lambda w: 1 - 4 * pi / qp**2 * lindhard(qp, w + 1e-9j).real, edge + 0.05, 1.5)
chi_pl = lindhard(qp, w_rpa + 1e-9j)
assert abs(chi_pl.imag / chi_pl.real) < 1e-6
assert abs(w_rpa**2 / (wp**2 + 0.6 * (qp * kF)**2 + qp**4 / 4) - 1) < 2e-3

# rigid translation: adiabatic force vanishes, nonadiabatic force does not
a_mod, vel = 0.1, 0.01
x, D, _, K, Cm = operators(q, 1, 0, N=32)
n = n0 * (1 + a_mod * np.cos(q * x + 0.3))
drag = -np.mean(n * (D @ (Cm @ (-D @ (n * vel)))))
force_ad = -np.mean(n * (D @ (0.5 * (3 * pi**2 * n)**(2 / 3) + K @ n)))
assert abs(drag / (-pi**3 * vel * q * (n0 * a_mod)**2 / (4 * kF**2 * F(q)**2)) - 1) < 1e-9
assert abs(force_ad) < 1e-8 * abs(drag)

print("series 1/F^2 =", ser)
for lab, val, u in [
    ("rs", rs, "bohr"), ("n0", n0, "bohr^-3"), ("kF", kF, "bohr^-1"), ("N0", N0, "Ha^-1 bohr^-3"),
    ("q", q, "bohr^-1"), ("eta", q / (2 * kF), ""), ("F", F(q), ""), ("1/F^2", F(q)**-2, ""),
    ("two-term 1+2eta^2/3", 1 + q * q / (6 * kF**2), ""), ("window q kF - q^2/2", window, "Ha"),
    ("f_ad", f_ad(q), "Ha bohr^3"), ("C formula", C(q), "bohr^3"),
    ("C from quadrature", taylor(q)[1], "bohr^3"), ("slope at q=2.5kF", slope_gap, "bohr^3"),
    ("u^2 coefficient, q=0.02kF", second, "pi^2/kF"), ("4 - pi^2/4", 4 - pi**2 / 4, ""),
    ("Im chi/linear law, 0.8 window", im_in, ""), ("Im chi/linear law, 1.3 window", im_out, ""),
    ("f_P at w = 50i q kF", f_high, "Ha bohr^3"), ("3kF^2/(5n0)", 3 * kF**2 / (5 * n0), "Ha bohr^3"),
    ("kF^2/(3n0)", kF**2 / (3 * n0), "Ha bohr^3"), ("gamma", gamma, "Ha"), ("gamma", gamma * HA_EV, "eV"),
    ("Omega", Omega, "Ha"), ("model f-sum/(n0 q^2)", fsum / (n0 * q * q), ""),
    ("A", A, "Ha"), ("tau", tau, "a.u."), ("tau", tau * AU_FS, "fs"), ("1/(tau q kF)", 1 / (tau * q * kF), ""),
    ("W formula", W0, "Ha bohr^-3"), ("W Kohn-Sham", W_ks, "Ha bohr^-3"),
    ("W boson nonadiabatic", W_b, "Ha bohr^-3"), ("W model spectral", W_spec, "Ha bohr^-3"),
    ("W dissipated by v_nad", dt * loss.sum(), "Ha bohr^-3"), ("W adiabatic/W formula", W_a / W0, ""),
    ("W Kohn-Sham per electron", W_ks / n0 * HA_EV, "eV"),
    ("W model error, tau=40", 100 * res[tau][0], "%"), ("W model error, tau=20", 100 * res[tau / 2][0], "%"),
    ("odd dn(tau) formula", odd0, "bohr^-3"), ("odd dn(tau) Kohn-Sham", odd(dn_ks, tau), "bohr^-3"),
    ("odd dn(tau) boson", odd(dn_b, tau), "bohr^-3"),
    ("odd v_nad(tau) inverted", v_inv, "Ha"), ("odd v_nad(tau) formula", v_form, "Ha"),
    ("v_nad deviation, tau=40", 100 * res[tau][1], "%"), ("v_nad deviation, tau=20", 100 * res[tau / 2][1], "%"),
    ("plasmon q = 0.2kF", qp, "bohr^-1"), ("w_p", wp, "Ha"), ("continuum edge", edge, "Ha"),
    ("RPA plasmon", w_rpa, "Ha"), ("model plasmon, fitted Re", w_fit.real, "Ha"),
    ("model plasmon, fitted -Im", -w_fit.imag, "Ha"), ("gamma/2 formula", gp / 2, "Ha"),
    ("spurious amplitude decay time", AU_FS / -w_fit.imag, "fs"),
    ("rigid modulation a", a_mod, ""), ("rigid velocity V", vel, "a.u."), ("spurious drag", drag, "Ha bohr^-4")]:
    show(lab, val, u)
print("OK")
```

Output:

```
series 1/F^2 = 7*e**4/15 + 2*e**2/3 + 1
rs = 2 bohr
n0 = 0.0298416 bohr^-3
kF = 0.959579 bohr^-1
N0 = 0.0972257 Ha^-1 bohr^-3
q = 0.47979 bohr^-1
eta = 0.25 
F = 0.978899 
1/F^2 = 1.04358 
two-term 1+2eta^2/3 = 1.04167 
window q kF - q^2/2 = 0.345297 Ha
f_ad = 8.57855 Ha bohr^3
C formula = 36.6211 bohr^3
C from quadrature = 36.6211 bohr^3
slope at q=2.5kF = -6.48922e-09 bohr^3
u^2 coefficient, q=0.02kF = 1.53249 pi^2/kF
4 - pi^2/4 = 1.5326 
Im chi/linear law, 0.8 window = 1 
Im chi/linear law, 1.3 window = 0.486538 
f_P at w = 50i q kF = 18.5122 Ha bohr^3
3kF^2/(5n0) = 18.5136 Ha bohr^3
kF^2/(3n0) = 10.2853 Ha bohr^3
gamma = 0.251567 Ha
gamma = 6.8455 eV
Omega = 0.268659 Ha
model f-sum/(n0 q^2) = 1 
A = 0.0005 Ha
tau = 40 a.u.
tau = 0.967554 fs
1/(tau q kF) = 0.0543011 
W formula = 9.1868e-10 Ha bohr^-3
W Kohn-Sham = 9.18443e-10 Ha bohr^-3
W boson nonadiabatic = 9.32143e-10 Ha bohr^-3
W model spectral = 9.32143e-10 Ha bohr^-3
W dissipated by v_nad = 9.32143e-10 Ha bohr^-3
W adiabatic/W formula = 2.41525e-10 
W Kohn-Sham per electron = 8.37494e-07 eV
W model error, tau=40 = 1.49166 %
W model error, tau=20 = 5.90496 %
odd dn(tau) formula = -2.51497e-06 bohr^-3
odd dn(tau) Kohn-Sham = -2.51445e-06 bohr^-3
odd dn(tau) boson = -2.56415e-06 bohr^-3
odd v_nad(tau) inverted = 2.59618e-05 Ha
odd v_nad(tau) formula = 2.62628e-05 Ha
v_nad deviation, tau=40 = -1.14582 %
v_nad deviation, tau=20 = -4.50893 %
plasmon q = 0.2kF = 0.191916 bohr^-1
w_p = 0.612372 Ha
continuum edge = 0.202574 Ha
RPA plasmon = 0.629223 Ha
model plasmon, fitted Re = 0.619667 Ha
model plasmon, fitted -Im = 0.0485362 Ha
gamma/2 formula = 0.0485362 Ha
spurious amplitude decay time = 0.498367 fs
rigid modulation a = 0.1 
rigid velocity V = 0.01 a.u.
spurious drag = -3.75358e-07 Ha bohr^-4
OK
```
